\section{How a valley domain-wall mode responds to changes}

A valley photonic crystal has two bands that would touch at the corner $K$ of the Brillouin zone, and an asymmetry within the unit cell opens a gap between them. Two domains with opposite asymmetry meet along the line $y=0$. The mode bound to this line has a simple dispersion and a simple profile. Together they fix the sign and the size of its response to a change in gap, temperature or wall shape.

\subsection{Model and result}

Fields vary as $e^{-i\omega t}$. The wall runs along $x$, and $q$ is the wavenumber along $x$ measured from the projection of $K$. The two-component envelope $\psi$ holds the amplitudes of the two Bloch modes that are degenerate at $K$ without the asymmetry. Close to $K$ it obeys $H\psi=\omega\psi$ with
\begin{equation}
H=\omega_D+v\left(q\,\sigma_x-i\sigma_y\partial_y\right)+m(y)\,\sigma_z ,\qquad v>0 .
\label{eq:H}
\end{equation}
The premises are a lossless, reciprocal crystal, an isotropic linear band crossing, no coupling between $K$ and the opposite valley $K'$, and an envelope equation that holds across the wall. The energy density averaged over a cell is taken proportional to $|\psi|^2$.

In a uniform domain with $|m|=M$ and transverse wavenumber $k_y$, squaring $H-\omega_D$ gives
\begin{equation}
\omega=\omega_D\pm\sqrt{v^2(q^2+k_y^2)+M^2},
\end{equation}
so the gap in angular frequency is $\Delta=2M$.

For the wall, take $\psi=\chi f(y)e^{iqx}$ with a constant spinor that satisfies $\sigma_x\chi=s\chi$, $s=\pm1$. Because $\sigma_y\chi=-is\,\sigma_z\chi$,
\begin{equation}
(H-\omega_D-svq)\,\psi=\left(mf-sv f'\right)\sigma_z\chi\,e^{iqx}.
\end{equation}
The right side vanishes if $f'=s\,mf/v$. Hence
\begin{equation}
\omega=\omega_D+s\,v\,q,\qquad
f(y)=\exp\!\left[\frac{s}{v}\int_0^y m(y')\,dy'\right].
\label{eq:mode}
\end{equation}
The profile decays on both sides if $sm$ is negative above the wall and positive below it. For a sharp reversal, $m=-sM$ for $y>0$ and $m=+sM$ for $y<0$, which gives
\begin{equation}
f=e^{-|y|/L},\qquad L=\frac{v}{M}=\frac{2v}{\Delta}.
\label{eq:L}
\end{equation}
$L$ is the decay length of the field; the energy density decays over $L/2$. Time reversal maps the mode at $K+q$ to one at $-K-q$ with the same frequency, so the mode in $K'$ travels the opposite way. The one-way property belongs to each valley separately.

\subsection{Reference design}

The reference is a model of a silicon nitride valley crystal with a narrow TE gap. Its assumed parameters are a Dirac frequency $\omega_D/2\pi$ of 190 THz, a Dirac velocity $v$ of 0.25 times the vacuum speed of light, and a gap $\Delta/2\pi$ of 5 THz in both domains. The gap is 2.6 percent of the Dirac frequency. Equation~(\ref{eq:L}) gives $L$ = 4.77 $\mu$m. The mass is negative above the wall and positive below it, so $s=+1$ in valley $K$. Each change below starts from this design.

\subsection{Change 1: the two domains are interchanged}

\textbf{Reasoning.} Interchange reverses the sign of $m(y)$ everywhere. The spinor that decayed on both sides now grows on both sides, and its partner with opposite $s$ takes over. The direction of travel in valley $K$ must reverse, while the confinement depends on $M$ and cannot change.

\textbf{Calculation.} The group velocity $d\omega/dq=sv$ goes from $+v$ to $-v$. The decay length stays at 4.77 $\mu$m.

\subsection{Change 2: the gap is widened in both domains}

\textbf{Reasoning.} A larger mass makes the field decay faster. The dispersion in Eq.~(\ref{eq:mode}) does not contain $M$, so at fixed $v$ and $\omega_D$ the frequency at each $q$ stays put. A wider gap therefore buys confinement and leaves the group velocity alone.

\textbf{Calculation.} Let the gap grow from 5 to 8 THz. The length scales as $1/\Delta$ and falls to 2.98 $\mu$m. The share of the energy farther than $d$ from the wall, counting both sides, is
\begin{equation}
\eta_d=\frac{\int_d^\infty e^{-2y/L}dy}{\int_0^\infty e^{-2y/L}dy}=e^{-2d/L}.
\end{equation}
For $d$ = 10 $\mu$m it drops from 1.51 percent to 0.122 percent. At this distance the share falls by a larger factor than the length does.

\subsection{Change 3: the gap is narrowed in the upper domain alone}

\textbf{Reasoning.} The mass still changes sign, so the mode survives with the same dispersion. The field reaches farther into the domain with the smaller gap, and the centre of energy moves upward.

\textbf{Calculation.} Let $L_+$ and $L_-$ be the decay lengths above and below the wall. Equation~(\ref{eq:mode}) gives $f=e^{-y/L_+}$ above and $f=e^{y/L_-}$ below, hence
\begin{equation}
\langle y\rangle=\frac{L_+^2/4-L_-^2/4}{L_+/2+L_-/2}=\frac{L_+-L_-}{2}.
\end{equation}
The share of energy in the upper domain is $L_+/(L_++L_-)$. With an upper gap of 2.5 THz, $L_+$ is 9.54 $\mu$m. The centre moves up by 2.39 $\mu$m, and the upper share rises from one half to 66.7 percent. The frequency at fixed $q$ does not move.

\subsection{Change 4: both domains are warmed}

Warming is modelled as a drop of $\omega_D/2\pi$ by an assumed 50 GHz, with $v$, $M$ and the lattice period held fixed. The laser stays at the original $\omega_D$.

\textbf{Reasoning.} The dispersion line moves down rigidly. To remain at the laser frequency, the mode must climb its line, and climbing means a shift of $q$ along the direction of travel. The phase gathered along the path therefore increases, for either sign of $s$.

\textbf{Calculation.} At fixed $\omega$, Eq.~(\ref{eq:mode}) gives $\delta q=-s\,\delta\omega_D/v$. Over a path $\ell$ in the direction of travel the phase changes by
\begin{equation}
\delta\varphi=s\,\delta q\,\ell=-\frac{\delta\omega_D\,\ell}{v}.
\label{eq:phase}
\end{equation}
For $\ell$ = 500 $\mu$m this is +2.10 rad. The gap does not appear in Eq.~(\ref{eq:phase}), so a design with a wider gap and the same $v$ gives the same phase.

\subsection{Change 5: the upper domain alone is warmed}

The temperature is now taken to step at the wall. The upper domain acquires a frequency offset $u$, which adds $u$ to $H$ for $y>0$.

\textbf{Reasoning.} Half of the energy lies above the wall, so to first order the frequency moves by $u/2$ and the phase response is halved. The slope is $d\omega/dq=v\langle\sigma_x\rangle$, whose magnitude cannot exceed $v$. The reference mode already reaches this bound, so an offset of either sign can leave the speed unchanged or lower it, but cannot raise it.

\textbf{Calculation.} The field decays as $e^{-\kappa_+y}$ above and $e^{\kappa_-y}$ below, and continuity at $y=0$ requires the same spinor $\chi$ on both sides. Define $\bar\kappa=(\kappa_++\kappa_-)/2$, $\delta=(\kappa_+-\kappa_-)/2$ and $E'=\omega-\omega_D-u/2$. Half the difference and half the sum of the equations for the two sides are
\begin{align}
\left[iv\bar\kappa\,\sigma_y-sM\sigma_z+u/2\right]\chi&=0,\\
\left[vq\,\sigma_x+iv\delta\,\sigma_y-E'\right]\chi&=0 .
\end{align}
Write $\chi=(1,r)^T$. The first equation yields
\begin{equation}
r=\frac{sM-u/2}{v\bar\kappa},\qquad \frac1r=\frac{sM+u/2}{v\bar\kappa},\qquad
v\bar\kappa=\sqrt{M^2-u^2/4}.
\end{equation}
The second yields $vq+v\delta=E'/r$ and $vq-v\delta=E'r$. Their sum is $2vq=E'(r+1/r)=2sME'/(v\bar\kappa)$, so
\begin{equation}
\omega=\omega_D+\frac u2+s\,v\,q\,\sqrt{1-\left(\frac{u}{2M}\right)^2}.
\label{eq:offset}
\end{equation}
Their difference is $\delta=E'u/(2v^2\bar\kappa)$. The mode is bound if $|u|<2M$ and $|\delta|<\bar\kappa$. At $u=0$ these steps return Eqs.~(\ref{eq:mode}) and (\ref{eq:L}) with no second solution, so the sharp reference wall binds one mode at each $q$ in this valley.

With the laser at $\omega_D$, Eq.~(\ref{eq:offset}) gives
\begin{equation}
\delta\varphi=-\frac{u\,\ell}{2v\sqrt{1-(u/2M)^2}} .
\end{equation}
For the same drop of 50 GHz and the same path, the phase is +1.05 rad. It exceeds half the value for common warming by 50 parts per million, which is the effect of the reduced slope.

A larger offset makes the slope visible. Let the upper domain be redesigned so that its Dirac frequency is higher by 3 THz at unchanged $M$ and $v$. The mode at $q=0$ rises by 1.50 THz, to the centre of the range where the two gaps overlap. The group velocity falls to 0.800 of its reference value. At $q=0$ both decay lengths equal $1/\bar\kappa$, which grows to 5.96 $\mu$m.

\subsection{Change 6: the wall is graded}

\textbf{Reasoning.} Let the mass cross zero smoothly over a width $w$ and keep its values $\mp sM$ far away. The dispersion in Eq.~(\ref{eq:mode}) holds for every such profile, so it does not respond. Far from the wall the decay rate is still $M/v$. Near the wall the mass is smaller, the field decays more slowly, and the normalised energy density at the centre must fall.

\textbf{Calculation.} For $m=-sM\tanh(y/w)$, the integral in Eq.~(\ref{eq:mode}) gives
\begin{equation}
f(y)=\left[\cosh(y/w)\right]^{-w/L}.
\end{equation}
With $B$ the beta function, the energy density at the centre for unit total energy is
\begin{equation}
P=\frac{f(0)^2}{\int_{-\infty}^{\infty}f^2\,dy}=\frac{1}{w\,B(w/L,\,1/2)},
\end{equation}
whereas the sharp wall has $P=1/L$. For $w$ = 3 $\mu$m the central density falls to 0.591 of its sharp-wall value.

\subsection{Summary of the responses}

\begin{center}
\begin{tabular}{lll}
Change & Dispersion in valley $K$ & Profile or phase \\ \hline
Domains interchanged & slope reversed & $L$ unchanged \\
Both gaps widened & unchanged & $L$ falls to 2.98 $\mu$m \\
Upper gap narrowed & unchanged & centre moves up 2.39 $\mu$m \\
Both domains warmed & shifted by $\delta\omega_D$ & phase +2.10 rad \\
Upper domain warmed & shifted by $u/2$, slope reduced & phase +1.05 rad \\
Wall graded & unchanged & central density times 0.591 \\
\end{tabular}
\end{center}

With no frequency offset between the domains and at fixed $v$, the mass sets the mode's profile. In a given valley, its sign pattern sets the direction of travel. A frequency offset common to both domains moves the dispersion line rigidly. An offset between the domains also reduces its slope.